# When field-emission energy width equals thermal energy

**Question.** Electrons tunnel from a metallic gate into a dielectric through a barrier of 3.1 eV, with tunnelling mass 0.42 electron masses, in a field of 5 MV/cm. At what temperature does the thermal energy \(k_BT\) equal the energy width of the field emission? How does that temperature scale, and what happens to the current there?

**Answer.**

### The width and the temperature

Let \(\phi\) be the barrier height above the gate's Fermi level, \(m\) the tunnelling mass, \(F\) the field in the dielectric and \(e>0\) the elementary charge. Energies are measured from the Fermi level, in eV; lengths are in nm. The barrier is \(\phi-eFx\), with no image force for now, and the band is parabolic. The numerical inputs are round model parameters.

An electron with energy \(W\) in its motion normal to the interface has the decay constant \(\kappa(x)=\sqrt{2m(\phi-W-eFx)}/\hbar\). It leaves the barrier at \(x=(\phi-W)/(eF)\). In the WKB approximation, without a prefactor, the transmission is \(D=e^{-G}\), where

\[
G(W)=2\int_0^{(\phi-W)/eF}\kappa\,dx
=\frac{4\sqrt{2m}}{3\hbar eF}(\phi-W)^{3/2}.
\]

Its slope at the Fermi level defines an energy \(d\):

\[
\frac1d\equiv-G'(0)=\frac{2\sqrt{2m\phi}}{\hbar eF},
\qquad
d=\frac{\hbar eF}{2\sqrt{2m\phi}} .
\]

Near the Fermi level, therefore, \(D(W)\simeq D(0)e^{W/d}\).

To see that \(d\) is a width of the emitted distribution, we sum over transverse motion. The transverse wavevector \(k\) is conserved, so an electron of total energy \(E\) has \(W=E-\hbar^2k^2/(2m)\) in the barrier. With two spins, an empty collector and Fermi function \(f\), the current density is

\[
J=\frac{2e}{2\pi\hbar}\int dE\,f(E)\int\frac{d^2k}{(2\pi)^2}D
=\frac{em}{2\pi^2\hbar^3}\int dE\,f(E)\int_{-\infty}^{E}D(W)\,dW .
\]

The second form uses \(d^2k=2\pi k\,dk\) and, at fixed \(E\), \(k\,dk=-m\,dW/\hbar^2\); the minus sign reverses the limits. The lower limit may be taken to \(-\infty\) because \(D\) falls rapidly. The gate must supply the transverse states that matter, those with \(\hbar^2k^2/(2m)\) up to a few \(d\).

With the exponential form of \(D\), the inner integral is \(D(0)\,d\,e^{E/d}\). At zero temperature the total-energy distribution is thus proportional to \(e^{E/d}\) for \(E<0\) and vanishes above. Its mean depth below the Fermi level is \(d\) (with the full exponent \(G(W)\) it is about 2% smaller for the parameters used here). This is an e-folding width; the full width at half maximum is \(d\ln2\).

For the numbers, 5 MV/cm means \(eF=0.500\) eV/nm, and \(\hbar^2/(2m_e)=0.0381\) eV nm², with \(m_e\) the electron mass. Then

\[
\kappa_0=\frac{\sqrt{2m\phi}}{\hbar}
=\sqrt{\frac{0.42\times3.1}{0.0381}}\ \text{nm}^{-1}
=5.85\ \text{nm}^{-1},
\]

\[
d=\frac{eF}{2\kappa_0}=\frac{0.500}{2\times5.846}\ \text{eV}=0.0428\ \text{eV}.
\]

Setting \(k_BT^*=d\) gives

\[
T^*=\frac{0.04277\ \text{eV}}{8.617\times10^{-5}\ \text{eV/K}}\approx496\ \text{K}.
\]

The estimate is about 500 K.

### Scaling and the thickness condition

Since \(T^*\propto F/\sqrt{m\phi}\), small changes obey

\[
\frac{\delta T^*}{T^*}=\frac{\delta F}{F}-\frac12\frac{\delta m}{m}-\frac12\frac{\delta\phi}{\phi}.
\]

A 10% error in the field shifts \(T^*\) by 10%; the same error in mass or barrier shifts it by about 5% the other way. In the model, doubling the field would put the equality near 990 K, though a real dielectric may break down first. In a gate stack, \(F\) must be the field in the layer that forms the barrier, not the total voltage divided by the total thickness.

The triangle must also fit inside that layer. At the Fermi level this needs a thickness of at least \(\phi/(eF)=3.1/0.500=6.2\) nm. Suppose instead that a single layer of thickness \(t<\phi/(eF)\) is followed directly by an empty metallic collector. The electron then crosses a trapezoid, and differentiating the WKB exponent gives

\[
\frac1{d_t}=\frac{\sqrt{2m}}{\hbar}\int_0^t\frac{dx}{\sqrt{\phi-eFx}}
=\frac1d\left[1-\sqrt{1-\frac{eFt}{\phi}}\right].
\]

The bracket is below one, so the width is larger. At half the limiting thickness, 3.1 nm, it is \(1-\sqrt{1/2}=0.293\), and the equality moves up by a factor 3.4, to about 1700 K. That equality is only formal: in the WKB current through this trapezoid, electrons thermally excited into the upper half of the barrier already carry most of the current near 1100 K, and at 1700 K the current exceeds its zero-temperature value by about five orders of magnitude. For \(eFt\ll\phi\), the bracket tends to \(eFt/(2\phi)\) and \(d_t\to\hbar\sqrt{\phi/(2m)}/t\), independent of the field. If both metals have the same barrier height \(\phi\), the collector's Fermi level lies \(eFt\) below the gate's, and the collector is effectively empty only if \(eFt\) is much larger than both \(d_t\) and \(k_BT\). The 500 K estimate therefore belongs to the thick-layer regime. It also assumes that the electron wave is not coherently reflected at the collector. Such reflection makes \(D(W)\) oscillate with energy and can appreciably change its slope at the Fermi level. For gate and collector both with Fermi energy 5 eV and mass \(m_e\), the local slope at normal incidence corresponds to temperatures scattered between about 420 and 640 K for thicknesses from 6 to 20 nm.

### The current below the equality

Let \(p=k_BT/d=T/T^*\). With the exponential form of \(D\), the current is proportional to

\[
\int_{-\infty}^{\infty}\frac{e^{E/d}}{1+e^{E/k_BT}}\,dE
=k_BT\,I,\qquad
I=\int_{-\infty}^{\infty}\frac{e^{pu}}{1+e^u}\,du .
\]

For \(0<p<1\), integrate the same function around a rectangle whose upper side is the real axis shifted by \(2\pi i\). The vertical sides vanish at infinity. The upper side contributes \(-e^{2\pi ip}I\), and the enclosed pole at \(u=i\pi\) has residue \(-e^{i\pi p}\). Hence

\[
(1-e^{2\pi ip})I=-2\pi i\,e^{i\pi p}
\quad\Rightarrow\quad I=\frac{\pi}{\sin\pi p}.
\]

At zero temperature the energy integral is \(d\), so

\[
\frac{J(T)}{J(0)}=\frac{\pi p}{\sin\pi p}.
\]

At 300 K, \(p=0.6045\) and this ratio is 2.01. Trapezoidal integration with the full WKB exponent also gives 2.01. Heating from absolute zero to room temperature thus doubles the current in this model. The current itself is minute at this field: \(G(0)\approx48\), and the formula for \(J\) gives about \(10^{-14}\) A/cm² at zero temperature and \(2\times10^{-13}\) A/cm² at \(T^*\). In a real device at 5 MV/cm it would be very hard to measure and could be hidden by other leakage paths.

At \(p=1\) the formula diverges. Above the Fermi level the occupation falls as \(e^{-E/k_BT}\), while the transmission grows as \(e^{E/d}\); at \(T^*\) the two factors cancel. The divergence comes from continuing the straight-line exponent to energies where it no longer holds.

### The finite current at the equality

Two more derivatives of \(G\) cure this. From \(\sqrt{2m}/(\hbar eF)=1/(2d\sqrt\phi)\),

\[
G(0)=\frac{2\phi}{3d},\qquad
G''(0)=\frac1{2\phi d},\qquad
G'''(0)=\frac1{4\phi^2d},
\]

and therefore

\[
G(W)=G(0)-\frac Wd+\frac{W^2}{4\phi d}+\frac{W^3}{24\phi^2d}+\cdots .
\]

Exchanging the order of the two energy integrals in \(J\) gives the supply of electrons at each normal energy:

\[
J\propto\int dW\,D(W)\int_W^\infty f(E)\,dE
=\int dW\,D(W)\,k_BT\ln\!\left(1+e^{-W/k_BT}\right).
\]

At \(T^*\), put \(u=W/d\), \(\varepsilon=d/\phi\) and \(A(u)=e^u\ln(1+e^{-u})\). To leading order \(J(0)\) corresponds to \(D(0)d^2\), so

\[
\frac{J(T^*)}{J(0)}\simeq\int_{-\infty}^{\infty}A(u)\,
e^{-\varepsilon u^2/4-\varepsilon^2u^3/24}\,du .
\]

The function \(A\) rises from zero to one around \(u=0\). We treat it as a unit step plus a remainder confined near the Fermi level, where the curvature can be neglected. Differentiation shows that \(A(u)+\ln(1+e^u)\) is an antiderivative of \(A\). Its value at a large upper limit \(U\) tends to \(1+U\), and it vanishes at \(-\infty\). The step alone gives \(U\), so the remainder contributes \(+1\).

For the step, expand the small cubic term:

\[
\int_0^\infty e^{-\varepsilon u^2/4}
\left(1-\frac{\varepsilon^2u^3}{24}\right)du
=\sqrt{\frac{\pi}{\varepsilon}}-\frac{\varepsilon^2}{24}\,\frac{8}{\varepsilon^2}
=\sqrt{\frac{\pi}{\varepsilon}}-\frac13 .
\]

Adding the two parts gives

\[
\frac{J(T^*)}{J(0)}\simeq\sqrt{\frac{\pi\phi}{d}}+\frac23 .
\]

The omitted corrections are of relative order \(d/\phi\). Here \(\phi/d=3.1/0.04277=72.5\), and the result is \(15.1+0.7=15.8\). Trapezoidal integration with the full WKB exponent gives 16.0. The current at \(T^*\) is finite, about 16 times its zero-temperature value. The leading enhancement, taken at each system's own \(T^*\), scales as \(m^{1/4}\phi^{3/4}F^{-1/2}\).

### The width actually found at the equality

The hot distribution is much broader than \(d\). In normal energy it has a shoulder proportional to \(e^{-W^2/(4\phi d)}\), which falls to \(1/e\) at

\[
W_{1/e}\simeq2\sqrt{\phi d}=2\sqrt{3.1\times0.04277}\ \text{eV}=0.73\ \text{eV}.
\]

Measured against the shoulder's prefactor \(k_BT^*D(0)\), the distribution computed on an energy grid from the full WKB exponent falls to \(1/e\) at 0.71 eV. The cubic term accounts for the difference: with \(W=2x\sqrt{\phi d}\), the condition becomes \(x^2+x^3\sqrt\varepsilon/3=1\), so \(x\simeq1-\sqrt\varepsilon/6=0.98\). The equality \(k_BT^*=d\) thus compares the thermal energy with the cold emission width; it does not give the width of the hot distribution.

Above \(T^*\) the maximum moves up the barrier. Once it lies many \(k_BT\) above the Fermi level, the supply is proportional to \(e^{-W/k_BT}\), and the maximum satisfies \(-G'(W)=1/k_BT\). Since \(-G'(W)=\sqrt{1-W/\phi}/d\),

\[
W_{\rm peak}=\phi\left[1-\left(\frac{T^*}{T}\right)^2\right].
\]

At 600 K this is \(3.1\,[1-(496.3/600)^2]=0.98\) eV, well above the Fermi level but well below the barrier top. This is thermal-field emission: electrons are thermally excited part of the way and tunnel through the rest. The peak formula fails close to \(T^*\), where it gives zero; the maximum on the energy grid is then at 0.13 eV. It also fails when the peak approaches the barrier top, where this WKB form is unreliable.

### How firm is 500 K?

The WKB prefactor can be included by matching a plane wave in the gate to an outgoing Airy-function wave in the dielectric, with \(\psi\) and \(\psi'/\text{mass}\) continuous. For normal incidence, a chosen gate Fermi energy of 5 eV and gate mass \(m_e\), a central difference of \(\ln D\) gives a width of 0.0427 eV and \(T^*\approx495\) K.

The image force adds \(-a/x\) to the barrier, with \(a=e^2/(16\pi\varepsilon_0\varepsilon_r)\), where \(\varepsilon_0\) is the vacuum permittivity and \(\varepsilon_r\) the high-frequency relative permittivity. At the Fermi level the barrier becomes \((eF/x)(x-x_1)(x_2-x)\), where \(x_1\) and \(x_2\) are the turning points. Differentiating \(G\) produces no endpoint terms, because \(\kappa\) vanishes there. Substituting \(x=(x_1+x_2)/2+\tfrac12(x_2-x_1)\sin\theta\) then gives

\[
\frac1{d_{\rm im}}=\frac{\sqrt{2m}}{\hbar}\int_{x_1}^{x_2}
\frac{dx}{\sqrt{\phi-eFx-a/x}}
=\sqrt{\frac{2m}{\hbar^2eF}}\int_{-\pi/2}^{\pi/2}\sqrt{x(\theta)}\,d\theta .
\]

For a chosen \(\varepsilon_r=4\), the barrier top drops by \(2\sqrt{eFa}=0.42\) eV, yet numerical quadrature gives \(d_{\rm im}=0.0425\) eV and \(T^*\approx493\) K. The width even decreases slightly. The sum \(x_1+x_2=\phi/(eF)\) is unchanged while the separation \(x_2-x_1\) shrinks; because the square root is concave, the angular integral grows. Replacing \(\phi\) by the lowered barrier top in the formula for \(d\) would wrongly raise \(T^*\).

For these chosen parameters, each of the two corrections is below 1% of \(T^*\), but both depend on the choices. A gate Fermi energy of 1 eV gives 486 K, and \(\varepsilon_r\approx2.1\), close to the optical value of SiO₂, gives 491 K. The image force matters more for the current: for \(\varepsilon_r\) from 4 to 2.1 it raises the transmission at the Fermi level by a factor of 5 to 15, and the ratio \(J/J(0)\) at 496 K from 16 to 17–18. Uncertainty in the local field, mass and barrier enters through the scaling law above. Traps, phonon-assisted tunnelling and a nonparabolic band lie outside this model and could change the measured temperature dependence. Nonparabolicity alone can outweigh both corrections above. A two-band dispersion \(\kappa^2=2m\Delta(1-\Delta/E_g)/\hbar^2\), with \(\Delta\) the depth below the band edge and \(E_g=9\) eV, gives \(T^*\approx545\) K when the mass is refitted to the same \(G(0)\), and about 610 K at unchanged mass. For a real dielectric, 500 K is therefore an estimate good to no better than about 10%.
